## Conductance of a disordered multiwall nanotube from the DMPK equation

### Problem

A model multiwall carbon nanotube of length $L=$ 600 nm joins two reflectionless contacts. It has an assumed $N=$ 20 propagating channels per spin, counted over all its conducting shells, and an assumed mean free path $l=$ 200 nm. Transport is phase coherent, spin degenerate and in linear response at zero temperature. Disorder mixes all channels isotropically.

Let $\beta=1$ with time-reversal symmetry and $\beta=2$ when a magnetic field breaks it fully. Derive the evolution with $L$ of the joint density $P$ of $\lambda_n=(1-T_n)/T_n$, where the $T_n$ are the transmission eigenvalues. Then find the mean conductance for both $\beta$, through order $N^0$ in the large-$N$ expansion at fixed $s=L/l$.

### Solution

**Adding a slice.** Let the tube have transmission matrix $t$ and reflection matrix $r'$ from its right end. A statistically independent slice of length $\delta L$, with matrices $t_1,r_1$ for incidence from the left, is attached there. Summing the multiple reflections gives

$$t_{\rm new}=t_1(1-r'r_1)^{-1}t .$$

Unitarity permits $r'=U\rho V$ and $t=U\tau W$, with unitary $U,V,W$ and diagonal $\rho_n=\sqrt{\lambda_n/(1+\lambda_n)}$, $\tau_n=1/\sqrt{1+\lambda_n}$. For $\beta=1$, $V=U^T$. With $q=Vr_1U$ and $t_1^\dagger t_1=1-r_1^\dagger r_1$, the new values $1+\lambda_n$ are the eigenvalues of

$$\tau^{-1}(1-\rho q)(1-q^\dagger q)^{-1}(1-q^\dagger\rho)\tau^{-1}.$$

Define $l$ by $\langle{\rm Tr}\,r_1r_1^\dagger\rangle=N\,\delta s$, with $\delta s=\delta L/l$. Isotropy means that the distribution of $q$ does not depend on $U,V$. Hence $\langle q\rangle=0$, $\langle q_{nm}q_{kl}\rangle=0$ and, with $\gamma=\beta N+2-\beta$,

$$\langle|q_{nn}|^2\rangle=\frac{2}{\gamma}\delta s,\qquad \langle|q_{nm}|^2\rangle=\frac{\beta}{\gamma}\delta s\quad(n\ne m).$$

Higher moments are taken to be $o(\delta s)$. Second-order perturbation theory for distinct $\lambda_n$ then gives

$$\frac{\langle\delta\lambda_n\rangle}{\delta s}=a_n=1+2\lambda_n+\frac{\beta}{\gamma}\sum_{m\ne n}\frac{\lambda_n+\lambda_m+2\lambda_n\lambda_m}{\lambda_n-\lambda_m},$$

$$\frac{\langle\delta\lambda_n\delta\lambda_m\rangle}{\delta s}=\delta_{nm}b_n,\qquad b_n=\frac{4}{\gamma}\lambda_n(1+\lambda_n).$$

The numerator in $a_n$ equals $2\lambda_n(1+\lambda_n)-(\lambda_n-\lambda_m)(1+2\lambda_n)$, so

$$a_n=\frac{2}{\gamma}\Big[1+2\lambda_n+\beta\lambda_n(1+\lambda_n)\sum_{m\ne n}\frac{1}{\lambda_n-\lambda_m}\Big].$$

**DMPK equation.** These moments enter the Fokker–Planck equation $\partial_sP=\sum_n\partial_n[-a_nP+\tfrac12\partial_n(b_nP)]$, where $\partial_n=\partial/\partial\lambda_n$. Substitution yields

$$l\frac{\partial P}{\partial L}=\frac{2}{\beta N+2-\beta}\sum_n\frac{\partial}{\partial\lambda_n}\left[\lambda_n(1+\lambda_n)J\frac{\partial}{\partial\lambda_n}\frac{P}{J}\right],\qquad J=\prod_{i<j}|\lambda_i-\lambda_j|^\beta .$$

**Moments.** Let $g=\sum_nT_n$ and $g_k=\sum_nT_n^k$. For a function $f$ of the $\lambda_n$, $d\langle f\rangle/ds=\langle\sum_n(a_n\partial_nf+\tfrac12b_n\partial_n^2f)\rangle$. Symmetrising the pair sums gives

$$\gamma\frac{d\langle g\rangle}{ds}=-\langle\beta g^2+(2-\beta)g_2\rangle,$$

$$\gamma\frac{d\langle g_2\rangle}{ds}=\langle2\beta g(g-2g_2)+2(2-\beta)(g_2-2g_3)\rangle .$$

The large-$N$ premise is that the variance of $g$ and its covariance with $g_2$ stay bounded as $N\to\infty$ at fixed $s$. Write $\langle g\rangle=g_0+\delta g+O(1/N)$ and $\langle g_2\rangle=Nw+O(1)$, with $g_0=O(N)$ and $\delta g=O(1)$. At $s=0$ each $T_n=1$, so $g_0=N$, $\delta g=0$ and $w=1$. The leading orders are

$$\frac{dg_0}{ds}=-\frac{g_0^2}{N}\;\Rightarrow\; g_0=\frac{N}{1+s},$$

$$\frac{dw}{ds}=\frac{2}{(1+s)^2}-\frac{4w}{1+s}\;\Rightarrow\; w=\frac{2}{3(1+s)}+\frac{1}{3(1+s)^4}.$$

The next order of the first moment equation is

$$\frac{d}{ds}\big[(1+s)^2\delta g\big]=\frac{2-\beta}{\beta}\big[1-(1+s)^2w\big].$$

Integration from $s=0$ gives

$$\delta g=-\frac{2-\beta}{3\beta}\left(\frac{s}{1+s}\right)^3 .$$

With both spins counted, the mean conductance is therefore

$$\boxed{\langle G\rangle=\frac{2e^2}{h}\left[\frac{N}{1+L/l}-\frac{2-\beta}{3\beta}\left(\frac{L}{L+l}\right)^3\right]}$$

**Numbers.** The length ratio is $s=$ 600 nm / 200 nm = 3.00, and $2e^2/h=$ 7.748 × 10⁻⁵ S.

| Quantity | $\beta=2$ | $\beta=1$ |
|---|---|---|
| $g_0$ | 5.00 | 5.00 |
| $\delta g$ | 0 | −0.141 |
| $\langle G\rangle$ in S | 3.874 × 10⁻⁴ | 3.765 × 10⁻⁴ |

Breaking time-reversal symmetry raises the model tube's mean conductance by 1.09 × 10⁻⁵ S. At this order the increase depends on $L/l$ but not on $N$.